**Local-energy spikes in auxiliary-field Monte Carlo: pole of the mixed Green's function and power-law tails in the Hubbard dimer**

At a simple zero of the walker–trial overlap \(O\), \(G=\Phi(\Psi^\dagger\Phi)^{-1}\Psi^\dagger\) has a simple pole with rank-one residue, and the local-energy density falls as \(x^{-1-(p+d)/k}\) when the sampling weight goes as \(s^p\), the local energy diverges as \(s^{-k}\) with a nonzero, bounded amplitude in every direction transverse to the node, and the node has codimension \(d\), with \(s\) the distance to the node. For the two-site Hubbard model (hopping \(t\), repulsion \(U\), charge decoupling, walker angle \(\xi\), trial angles \(\pm\beta\), \(b=\cos2\beta\)), \(E_L=E_\infty-R/(2O)\) with \(E_\infty=U-2tb\), \(R=2t(1-b^2)+bU\), and \(\varepsilon=E_\infty-E_L\). The program asserts \(G\) and the Wick energy against a Fock-space calculation, the pole orders computed from that \(G\) against the predicted integers, the tail laws for uniformly random real and complex orbitals against sampling, the decoupling against Gauss–Hermite quadrature, and \(O\), \(E_L\), \(E_0\) and the ground state against the \(4\times4\) Hamiltonian. It asserts tail amplitudes, exponents and truncated moments, obtained by root finding and quadrature, for the weights \(\rho\) (A), \(|O|\rho\) (B), constrained-path \(O\rho_{CP}\) (C) and \(O\rho\) at \(\beta=0\) (D), and compares the tails of A, B, D and the energy with a stochastic walk of explicit orbitals. A finite-step constrained kernel is asserted to give exponent 3 in the far tail, a node density scaling as \(\sqrt{\Delta\tau}\), and an extrapolated energy near the continuum value. For \(U=4t\), \(\beta=\pi/8\) the output shows density exponents 2.0000, 2.9999 and 3.9996 (and 2.5003 for case D at \(\beta=0\)), \(E_0=-0.828427\,t\), \(E_{CP}=-0.253498\,t\), a finite constrained-path variance of \(2.11\,t^2\), and a second moment of \(167\,t^2\) from one decade of the tail in the sign-free case D.

## Numerical check

```python
# Why AFQMC local energies spike.
# Under test: G = Phi (Psi^+ Phi)^-1 Psi^+, G_ij = <Psi|c+_j c_i|Phi>/<Psi|Phi>, has a simple
# pole with rank-one residue at a simple zero of the overlap; E_L has a simple pole in overlap O if R below is nonzero.
# Two-site Hubbard model (hopping t, repulsion U, one electron per spin), charge decoupling:
# walker orbital |xi> = (e^{i xi}, e^{-i xi})/sqrt2 for both spins, trial up |beta>, down |-beta>.
# b = cos 2beta, O = (cos 2xi + b)/2, E_L = Einf - R/(2 O), Einf = U - 2tb, R = 2t(1-b^2) + bU.
# eps = Einf - E_L, s = distance to node xi_n = pi/2 - beta, rho = walker density, D = U/4.
# beta>0, weight kappa s^p: P(eps>x) ~ 2 kappa (A/x)^(p+1)/(p+1), A = R/(2 sin 2beta);
#   case A weight rho (p=0), B |O| rho (p=1), C constrained path O rho_CP (p=2).
# beta=0, case D weight O rho ~ kappa s^2: P ~ (2 kappa/3) (U/2x)^(3/2).   Energies in t.
import numpy as np
from scipy.linalg import expm, lu_factor, lu_solve
from scipy.optimize import brentq
from numpy.polynomial import Chebyshev
rng = np.random.default_rng(7)
def cplx(*shape):
    return rng.normal(size=shape) + 1j*rng.normal(size=shape)

# ---- general pole: 4 orbitals, 2 spinless fermions, Fock-space brute force
M = 4
low, Zm, I2 = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
c = []
for i in range(M):
    op = np.eye(1)
    for j in range(M):
        op = np.kron(op, Zm if j < i else (low if j == i else I2))
    c.append(op)
def fock(orbs):
    v = np.zeros(2**M, complex); v[0] = 1
    for a in range(orbs.shape[1]):
        v = sum(orbs[i, a]*c[i].T for i in range(M)) @ v
    return v
vint = rng.normal(size=(M,)*4)
H2 = 0.5*sum(vint[i, j, k, l]*c[i].T @ c[j].T @ c[l] @ c[k] for i, j, k, l in np.ndindex(M, M, M, M))
Psi = np.linalg.qr(cplx(M, 2))[0]
Phi0 = cplx(M, 2); Phi0[:, 0] -= Psi @ (Psi.conj().T @ Phi0[:, 0])
Phi0 = Phi0 @ cplx(2, 2); Phi1 = cplx(M, 2)
rec = []
for s in (1e-4, 1e-5):
    Phi = Phi0 + s*Phi1
    G = Phi @ np.linalg.inv(Psi.conj().T @ Phi) @ Psi.conj().T
    bra, ket = fock(Psi).conj(), fock(Phi)
    Gf = np.array([[bra @ c[j].T @ c[i] @ ket for j in range(M)] for i in range(M)])/(bra @ ket)
    assert np.abs(G - Gf).max() < 1e-7*np.abs(G).max()
    direct = 0.5*np.einsum('ijkl,ki,lj', vint, G, G)
    total = direct - 0.5*np.einsum('ijkl,li,kj', vint, G, G)
    assert abs(total - bra @ H2 @ ket/(bra @ ket)) < 1e-6*abs(total)
    sv = np.linalg.svd(G, compute_uv=False)
    rec.append([sv[0], sv[1], abs(direct), abs(total)])
order = np.log10(np.array(rec[1])/np.array(rec[0]))
assert np.allclose(order, [1, 0, 2, 1], atol=0.02)
print("4 orbitals, 2 fermions: pole orders (dimensionless)")
print("  G sv1 %.3f, G sv2 %.3f, direct term %.3f, direct-exchange %.3f" % tuple(order))

# ---- two orbitals, uniformly random walker orbital
psi, perp, r, n = np.array([0.6, 0.8]), np.array([-0.8, 0.6]), 10.0, 10**6
for name, ph, law in (("real", rng.normal(size=(n, 2)), 2/np.pi*np.arctan(1/r)),
                      ("complex", cplx(n, 2), 1/(1 + r*r))):
    Gs = ph[:, :, None]*psi[None, None, :]/(ph @ psi)[:, None, None]
    frac = np.mean(np.abs(np.einsum('i,nij,j->n', perp, Gs, psi)) > r)
    assert abs(frac - law) < 5*np.sqrt(law/n)
    print("uniform %s orbital: P(|z|>%g) sampled %.5f, law %.5f" % (name, r, frac, law))

# ---- Hubbard dimer from its 4x4 matrix, basis |i up, j down>
t, U, beta = 1.0, 4.0, np.pi/8
D = U/4
h1 = lambda t: np.array([[0, -t], [-t, 0.]])
ham = lambda t, U: np.kron(h1(t), I2) + np.kron(I2, h1(t)) + U*np.diag([1., 0, 0, 1])
H = ham(t, U)
orb = lambda xi: np.stack([np.exp(1j*xi), np.exp(-1j*xi)], -1)/np.sqrt(2)
def pair(xi):
    o = orb(xi); return (o[:, :, None]*o[:, None, :]).reshape(-1, 4)
trial = lambda be: np.kron(orb(be), orb(-be))
ovl = lambda xi, be: (pair(xi) @ trial(be).conj()).real
num = lambda xi, be: (pair(xi) @ (trial(be).conj() @ H)).real
def wick(ph, be, t, U):
    out = []
    for sg in (be, -be):
        p = orb(sg).conj(); out.append(ph[:, :, None]*p[None, None, :]/(ph @ p)[:, None, None])
    Gu, Gd = out
    return (-t*(Gu[:, 0, 1] + Gu[:, 1, 0] + Gd[:, 0, 1] + Gd[:, 1, 0])
            + U*(Gu[:, 0, 0]*Gd[:, 0, 0] + Gu[:, 1, 1]*Gd[:, 1, 1])), Gu
xs = rng.uniform(-np.pi/2, np.pi/2, 200)
for tt, UU, be in ((1, 4, beta), (1, 4, 0.0), (0.7, 2.3, 0.6)):
    b = np.cos(2*be); tr = trial(be).conj(); O = pair(xs) @ tr
    EL = pair(xs) @ (tr @ ham(tt, UU))/O
    Ew, Gu = wick(orb(xs), be, tt, UU)
    assert np.allclose(O, (np.cos(2*xs) + b)/2, atol=1e-13)
    assert np.allclose(EL, Ew, rtol=1e-7)
    assert np.allclose(EL, UU - 2*tt*b - (2*tt*(1 - b*b) + b*UU)/(np.cos(2*xs) + b), rtol=1e-7)
    p, q = orb(be), orb(be + np.pi/2)
    assert np.allclose(Gu, np.outer(p, p.conj()) + np.tan(xs - be)[:, None, None]*np.outer(q, p.conj()), rtol=1e-7)
gx, gw = np.polynomial.hermite_e.hermegauss(40); dt0 = 0.1
avg = (gw/gw.sum()) @ (2*pair(gx*np.sqrt(U*dt0/2)))
assert np.allclose(np.diag(avg), expm(-dt0*ham(0, U)), atol=1e-12)
ev, vec = np.linalg.eigh(H); E0 = ev[0]
b = np.cos(2*beta); s2 = np.sin(2*beta); xn = np.pi/2 - beta
Einf = lambda be: U - 2*t*np.cos(2*be)
R = 2*t*(1 - b*b) + b*U; A = R/(2*s2)
eps = lambda xi, be: Einf(be) - num(xi, be)/ovl(xi, be)
lx, lw = np.polynomial.legendre.leggauss(80)
gl = lambda f, lo, hi: 0.5*(hi - lo)*(f(0.5*(hi - lo)*lx + 0.5*(hi + lo)).T @ lw)

# ---- stationary densities of D rho'' + t (sin2xi rho)' + 2t cos2xi rho
K = 30; Mx = np.diag(-4*D*np.arange(K)**2.0); Mx[1, 0] = 4*t
for k in range(1, K):
    Mx[k-1, k] = t*(2 - k)
    if k + 1 < K: Mx[k+1, k] = t*(2 + k)
w_, v_ = np.linalg.eig(Mx); i0 = np.argmax(w_.real); coef = (v_[:, i0]/v_[0, i0]).real/np.pi
rho = lambda xi: np.cos(2*np.outer(xi, np.arange(K))) @ coef
assert abs(w_[i0].real + E0) < 1e-10 and rho(np.linspace(0, np.pi/2, 200)).min() > 0.05
st = gl(lambda x: rho(x)[:, None]*pair(x), -np.pi/2, np.pi/2)
assert abs(abs(vec[:, 0] @ st)/np.linalg.norm(st) - 1) < 1e-10
N = 40; y = np.cos(np.pi*np.arange(N+1)/N); cc = np.r_[2, np.ones(N-1), 2]*(-1.0)**np.arange(N+1)
Dm = np.outer(cc, 1/cc)/(y[:, None] - y[None, :] + np.eye(N+1)); Dm -= np.diag(Dm.sum(1)); Dm /= xn
yy = xn*y
L = D*Dm @ Dm + t*Dm @ np.diag(np.sin(2*yy)) + np.diag(2*t*np.cos(2*yy))
w_, v_ = np.linalg.eig(L[1:-1, 1:-1]); i0 = np.argmax(w_.real); Ecp = -w_[i0].real
rcp = Chebyshev.fit(yy, np.r_[0, (v_[:, i0]/v_[N//2-1, i0]).real, 0], N, domain=[-xn, xn])
rcp = rcp/gl(rcp, -xn, xn); slope = -rcp.deriv()(xn)
Zin = 2*gl(lambda x: ovl(x, beta)*rho(x), 0, xn); Zout = -2*gl(lambda x: ovl(x, beta)*rho(x), xn, np.pi/2)
ZB = Zin + Zout; ZC = gl(lambda x: ovl(x, beta)*rcp(x), -xn, xn)
ZD = 2*gl(lambda x: ovl(x, 0.0)*rho(x), 0, np.pi/2)
rn, rh = rho(np.array([xn]))[0], rho(np.array([np.pi/2]))[0]
wt = dict(A=rho, B=lambda x: np.abs(ovl(x, beta))*rho(x)/ZB, C=lambda x: ovl(x, beta)*rcp(x)/ZC,
          D=lambda x: ovl(x, 0.0)*rho(x)/ZD)
bet = dict(A=beta, B=beta, C=beta, D=0.0)
kap = dict(A=rn, B=rn*s2/ZB, C=slope*s2/ZC, D=rh/ZD)
assert abs(2*gl(lambda x: num(x, beta)*rho(x), 0, np.pi/2)/(Zin - Zout) - E0) < 1e-9
assert abs(2*gl(lambda x: (Einf(0.) - eps(x, 0.))*wt['D'](x), 0, np.pi/2) - E0) < 1e-8
meanC = gl(lambda x: (Einf(beta) - eps(x, beta))*wt['C'](x), -xn, xn)
varC = gl(lambda x: (Einf(beta) - eps(x, beta) - meanC)**2*wt['C'](x), -xn, xn)
assert abs(meanC - Ecp) < 1e-8
print("inputs: t = %g t, U = %g t, beta = %.6f rad, D = %g t" % (t, U, beta, D))
print("b = %.6f, sin2beta = %.6f, xi_n = %.6f rad" % (b, s2, xn))
print("E0 = %.6f t, E_CP = %.6f t, var_CP = %.6f t^2" % (E0, Ecp, varC))
print("beta>0: Einf = %.6f t, R = %.6f t, A = %.6f t rad" % (Einf(beta), R, A))
print("beta=0: Einf = %.6f t, R = %.6f t" % (Einf(0.), U))
print("pi*cos coefficients of rho, n=0..4:", np.round(np.pi*coef[:5], 5))
print("rho(xi_n) = %.6f, rho(pi/2) = %.6f 1/rad, CP slope = %.6f 1/rad^2" % (rn, rh, slope))
print("norms Z_B = %.6f, Z_C = %.6f, Z_D = %.6f; average sign = %.6f" % (ZB, ZC, ZD, (Zin - Zout)/ZB))
print("kappa A %.6f /rad, B %.6f /rad^2, C %.6f /rad^3, D %.6f /rad^3" % tuple(kap[k] for k in "ABCD"))

# ---- tails from root finding and quadrature of the matrix-defined local energy
def root(x, be, lo=1e-6, hi=None):
    hi = np.pi/2 - be if hi is None else hi
    return brentq(lambda s: eps(np.array([np.pi/2 - be - s]), be)[0] - x, lo, hi, xtol=1e-16, rtol=1e-12)
tail = lambda w, be, x: 2*gl(lambda s: w(np.pi/2 - be - s), 0, root(x, be))
def asym(k, x):
    if k == 'D': return 2*kap[k]/3*(U/(2*x))**1.5
    p = "ABC".index(k); return 2*kap[k]*(A/x)**(p+1)/(p+1)
for k, nu in zip("ABCD", (1, 2, 3, 1.5)):
    P1, P2 = tail(wt[k], bet[k], 1e4), tail(wt[k], bet[k], 2e4)
    ex = np.log2(P1/P2)
    assert abs(P1/asym(k, 1e4) - 1) < 5e-3 and abs(ex - nu) < 5e-3
    print("case %s: density exponent at x = 1e4 t: %.4f" % (k, ex + 1))
    for x in (20., 100.):
        print("  P(eps>%g t) exact %.4e, asymptotic %.4e" % (x, tail(wt[k], bet[k], x), asym(k, x)))
sneg = root(-1e4, beta, -beta, -1e-6)
Pneg = 2*gl(lambda s: rho(xn - s), sneg, 0)
assert abs(Pneg/asym('A', 1e4) - 1) < 5e-3
print("case A other side: P(eps<-1e4 t) exact %.4e, asymptotic %.4e" % (Pneg, asym('A', 1e4)))
X1, X2 = 1e4, 1e5
def moment(k, m):
    be = bet[k]; f = lambda u: np.exp(u)*eps(np.pi/2 - be - np.exp(u), be)**m*wt[k](np.pi/2 - be - np.exp(u))
    return 2*gl(f, np.log(root(X2, be)), np.log(root(X1, be)))
for k, m, law in (('A', 1, 2*kap['A']*A*np.log(10)), ('B', 2, 2*kap['B']*A**2*np.log(10)),
                  ('C', 2, 2*kap['C']*A**3*(1/X1 - 1/X2)), ('C', 3, 2*kap['C']*A**3*np.log(10)),
                  ('D', 2, 2*kap['D']*(U/2)**1.5*(X2**0.5 - X1**0.5))):
    val = moment(k, m); assert abs(val/law - 1) < 5e-3
    print("case %s moment %d from 1e4<eps<1e5 t: %.5g, law %.5g t^%d" % (k, m, val, law, m))

# ---- stochastic free-projection walk of explicit orbitals
dt, nw = 0.02, 100000
half = expm(-0.5*dt*h1(t)); ph = np.tile(orb(0.0), (nw, 1)); w = np.ones(nw); acc = []
for step in range(1, 201):
    ph = ph @ half; f = np.exp(1j*np.sqrt(U*dt/2)*rng.normal(size=nw))
    ph[:, 0] *= f; ph[:, 1] *= f.conj(); ph = ph @ half
    n2 = (np.abs(ph)**2).sum(1); w *= n2; ph /= np.sqrt(n2)[:, None]
    if step % 5 == 0:
        w /= w.sum()
        if step > 100:
            Ob = ((ph @ orb(beta).conj())*(ph @ orb(-beta).conj())).real
            O0 = ((ph @ orb(0.0).conj())**2).real
            Eb, Ez = wick(ph, beta, t, U)[0].real, wick(ph, 0.0, t, U)[0].real
            hb, hz = Einf(beta) - Eb > 20, Einf(0.) - Ez > 20
            acc.append([w @ hb, (w*abs(Ob)) @ hb/(w @ abs(Ob)), (w*O0) @ hz/(w @ O0), (w*Ob) @ Eb/(w @ Ob)])
        idx = np.searchsorted(np.cumsum(w), (np.arange(nw) + rng.random())/nw).clip(0, nw-1)
        ph = ph[idx]; w = np.ones(nw)
mc = np.mean(acc, 0)
for k, v in zip("ABD", mc):   # about 1 percent noise plus a small time-step error
    assert abs(v/tail(wt[k], bet[k], 20.) - 1) < 0.05
assert abs(mc[3] - E0) < 0.02
print("walk, dtau = %g 1/t, %d walkers: E = %.3f t" % (dt, nw, mc[3]))
print("  P(eps>20 t): A %.4f, B %.4f, D %.5f" % tuple(mc[:3]))

# ---- constrained path at finite time step: hop, shift, kill outside the node
qx, qw = np.polynomial.legendre.leggauss(800); qx, qw = xn*qx, xn*qw
res = []
for dt in (1e-3, 2.5e-4):
    sig = np.sqrt(U*dt/2); mv = np.arctan(np.exp(-2*t*dt)*np.tan(qx))
    ww = qw*(np.exp(2*t*dt)*np.cos(qx)**2 + np.exp(-2*t*dt)*np.sin(qx)**2)
    ker = lambda yv: np.exp(-(yv[:, None] - mv)**2/(2*sig**2))/(sig*np.sqrt(2*np.pi))*ww
    Kq = ker(qx); lu = lu_factor(np.exp(2*t*dt)*np.eye(800) - Kq); v = np.ones(800)
    for _ in range(80):
        v = lu_solve(lu, v); v /= qw @ v
    mu = qw @ (Kq @ v); fw = lambda x: ovl(x, beta)*(ker(x) @ v)
    ex = np.log2(tail(fw, beta, 1e4)/tail(fw, beta, 2e4)) + 1
    assert abs(ex - 3) < 0.05   # correction of order s/sigma
    res.append([-np.log(mu)/dt, (ker(np.array([xn])) @ v)[0]/mu])
    print("CP dtau = %g 1/t: sigma = %.5f rad, A/sigma = %.1f t, E = %.4f t" % (dt, sig, A/sig, res[-1][0]))
    print("  rho(node) = %.5f 1/rad, density exponent at 1e4 t: %.3f" % (res[-1][1], ex))
ratio, Eext = res[0][1]/res[1][1], 2*res[1][0] - res[0][0]
assert abs(ratio - 2) < 0.2 and abs(Eext - Ecp) < 0.015   # remainders O(sigma), O(sigma^2)
print("rho(node) ratio = %.3f, E extrapolated in sqrt(dtau) = %.4f t" % (ratio, Eext))
print("verified")
```

Running it gives:

```
4 orbitals, 2 fermions: pole orders (dimensionless)
  G sv1 1.000, G sv2 0.000, direct term 2.000, direct-exchange 1.000
uniform real orbital: P(|z|>10) sampled 0.06365, law 0.06345
uniform complex orbital: P(|z|>10) sampled 0.00992, law 0.00990
inputs: t = 1 t, U = 4 t, beta = 0.392699 rad, D = 1 t
b = 0.707107, sin2beta = 0.707107, xi_n = 1.178097 rad
E0 = -0.828427 t, E_CP = -0.253498 t, var_CP = 2.114760 t^2
beta>0: Einf = 2.585786 t, R = 3.828427 t, A = 2.707107 t rad
beta=0: Einf = 2.000000 t, R = 4.000000 t
pi*cos coefficients of rho, n=0..4: [1.      0.82843 0.14674 0.01587 0.00122]
rho(xi_n) = 0.135048, rho(pi/2) = 0.096637 1/rad, CP slope = 0.514522 1/rad^2
norms Z_B = 0.576435, Z_C = 0.674189, Z_D = 0.707107; average sign = 0.972634
kappa A 0.135048 /rad, B 0.165662 /rad^2, C 0.539644 /rad^3, D 0.136665 /rad^3
case A: density exponent at x = 1e4 t: 2.0000
  P(eps>20 t) exact 3.6372e-02, asymptotic 3.6559e-02
  P(eps>100 t) exact 7.2754e-03, asymptotic 7.3118e-03
case B: density exponent at x = 1e4 t: 2.9999
  P(eps>20 t) exact 3.0257e-03, asymptotic 3.0351e-03
  P(eps>100 t) exact 1.2062e-04, asymptotic 1.2140e-04
case C: density exponent at x = 1e4 t: 3.9996
  P(eps>20 t) exact 7.3330e-04, asymptotic 8.9216e-04
  P(eps>100 t) exact 6.7884e-06, asymptotic 7.1373e-06
case D: density exponent at x = 1e4 t: 2.5003
  P(eps>20 t) exact 3.4312e-03, asymptotic 2.8812e-03
  P(eps>100 t) exact 2.6687e-04, asymptotic 2.5770e-04
case A other side: P(eps<-1e4 t) exact 7.3123e-05, asymptotic 7.3118e-05
case A moment 1 from 1e4<eps<1e5 t: 1.6835, law 1.6836 t^1
case B moment 2 from 1e4<eps<1e5 t: 5.5906, law 5.5909 t^2
case C moment 2 from 1e4<eps<1e5 t: 0.0019263, law 0.0019271 t^2
case C moment 3 from 1e4<eps<1e5 t: 49.289, law 49.303 t^3
case D moment 2 from 1e4<eps<1e5 t: 167.2, law 167.16 t^2
walk, dtau = 0.02 1/t, 100000 walkers: E = -0.829 t
  P(eps>20 t): A 0.0363, B 0.0030, D 0.00343
CP dtau = 0.001 1/t: sigma = 0.04472 rad, A/sigma = 60.5 t, E = -0.2991 t
  rho(node) = 0.01542 1/rad, density exponent at 1e4 t: 3.003
CP dtau = 0.00025 1/t: sigma = 0.02236 rad, A/sigma = 121.1 t, E = -0.2770 t
  rho(node) = 0.00791 1/rad, density exponent at 1e4 t: 3.006
rho(node) ratio = 1.949, E extrapolated in sqrt(dtau) = -0.2550 t
verified
```
